**Dipolar zero-field splitting of a two-electron triplet**

The program tests the reduction of the magnetic dipole interaction to $\mathbf S\cdot\mathbf D\cdot\mathbf S$, where $\mathbf S$ is the total spin and $\mathbf D$ the zero-field splitting tensor, and the point-dipole law $D/h\approx-78$ MHz nm³$/r^3$ for electrons a distance $r$ apart. It asserts the spin-product identity for all pairs of components and compares the raw four-state operator with the reduced one for a rhombic average over three electron-electron vectors. It obtains $D$ from the levels of the raw operator and asserts the inverse-cube law at several distances. For two Gaussian orbitals at separation $R$, it integrates the squared antisymmetrized function numerically and asserts agreement with the closed formula to within $10^{-8}$ in the ratio to the point value. The output gives a coefficient of $-78.062$ MHz nm³. For densities 0.10 nm wide per axis, the ratio rises from 0.581 at 0.3 nm to 1.000000 at 1.0 nm. Spin-orbit contributions are not included.

## Numerical verification

```python
"""
Result under test: within a two-electron triplet the magnetic dipole-dipole
operator equals S.D.S with
    D_ab = (C/2) < (r^2 delta_ab - 3 r_a r_b) / r^5 >,
    C = mu0 g^2 muB^2 / (4 pi),
and for compact, well-separated electrons D = (3/2) D_zz = -3 C / (2 r^3),
about -78 MHz nm^3 / r^3 after division by Planck's constant.
Symbols: s1, s2 electron spins (dimensionless), S = s1 + s2, r the vector
between the electrons, g the free-electron g factor, muB the Bohr magneton.
Model for the limit: two s Gaussians exp(-alpha |r - centre|^2) at separation
R in an antisymmetrized product; x = sqrt(alpha) R.
Lengths are in nm and frequencies in MHz unless a name says otherwise.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import erf

g = abs(const.physical_constants["electron g factor"][0])
muB = const.physical_constants["Bohr magneton"][0]
h = const.h
C_SI = const.mu_0 * g**2 * muB**2 / (4 * np.pi)      # J m^3
C = C_SI / h * 1e27 * 1e-6                           # MHz nm^3

# ---- spin operators on the four product states ----
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
one = np.eye(2)
s1 = [np.kron(p / 2, one) for p in pauli]
s2 = [np.kron(one, p / 2) for p in pauli]
S = [a + b for a, b in zip(s1, s2)]
root = 1 / np.sqrt(2)
triplet = np.array([[1, 0, 0, 0], [0, root, root, 0], [0, 0, 0, 1]]).T
singlet = np.array([0, root, -root, 0])


def raw_dipole_MHz(r_nm):
    """Classical dipole energy with moment operators, evaluated in SI."""
    r = np.asarray(r_nm) * 1e-9
    d = np.linalg.norm(r)
    m1 = [-g * muB * s for s in s1]
    m2 = [-g * muB * s for s in s2]
    dot = sum(a @ b for a, b in zip(m1, m2))
    m1r = sum(c * a for c, a in zip(r, m1))
    m2r = sum(c * a for c, a in zip(r, m2))
    energy = const.mu_0 / (4 * np.pi) * (dot / d**3 - 3 * m1r @ m2r / d**5)
    return energy / h / 1e6


def D_tensor(r_nm):
    r = np.asarray(r_nm)
    d = np.linalg.norm(r)
    return C / 2 * (d**2 * np.eye(3) - 3 * np.outer(r, r)) / d**5


# spin-product identity for every pair of components
for a, b in itertools.product(range(3), repeat=2):
    left = s1[a] @ s2[b] + s1[b] @ s2[a]
    right = (S[a] @ S[b] + S[b] @ S[a]) / 2 - (a == b) * np.eye(4) / 2
    assert np.allclose(left, right, atol=1e-13)

# reduction for a rhombic average over several electron-electron vectors
vectors = [[0.5, 0.2, 0.7], [-0.3, 0.9, 0.4], [0.8, -0.1, 0.6]]
weights = [0.5, 0.3, 0.2]
H_raw = sum(w * raw_dipole_MHz(v) for w, v in zip(weights, vectors))
D_avg = sum(w * D_tensor(v) for w, v in zip(weights, vectors))
H_eff = sum(D_avg[a, b] * S[a] @ S[b] for a in range(3) for b in range(3))
reduction_error = np.max(np.abs(H_raw - H_eff))
assert reduction_error < 1e-9
assert np.linalg.norm(H_raw @ singlet) < 1e-9
levels_rhombic = np.linalg.eigvalsh(triplet.T @ H_raw @ triplet)
principal = np.linalg.eigvalsh(D_avg)
assert np.allclose(levels_rhombic, np.sort(-principal), atol=1e-9)
assert np.min(np.diff(principal)) > 1.0              # really three levels

# ---- point dipoles: D from the raw Hamiltonian, not from the tensor ----
def D_from_levels(distance):
    H = triplet.T @ raw_dipole_MHz([0, 0, distance]) @ triplet
    assert np.allclose(H, np.diag(np.diag(H)), atol=1e-9)
    plus, zero, minus = np.diag(H).real
    assert abs(plus - minus) < 1e-9
    return plus - zero, plus, zero


D_1nm, level_pm, level_0 = D_from_levels(1.0)
assert abs(D_1nm + 1.5 * C) < 1e-9 * C
assert abs(D_1nm + 78) < 0.5
for distance in (0.5, 1.5, 2.0, 3.0):
    assert np.isclose(D_from_levels(distance)[0], -1.5 * C / distance**3,
                      rtol=1e-9)
field_mT = D_1nm * 1e6 * h / (g * muB) * 1e3

# ---- two-electron determinant of Gaussians, integrated numerically ----
width = 0.10                         # rms width of each density per axis, nm
alpha = 1 / (4 * width**2)           # nm^-2


def orbital(x, y, z, centre):
    return ((2 * alpha / np.pi)**0.75
            * np.exp(-alpha * (x**2 + y**2 + (z - centre)**2)))


t_nodes, t_weights = np.polynomial.hermite.hermgauss(5)
c_nodes = t_nodes / (2 * np.sqrt(alpha))
c_weights = t_weights * np.exp(t_nodes**2) / (2 * np.sqrt(alpha))


def pair_density(x, z, R, antisymmetric=True):
    """Density of the relative vector (x, 0, z), pair centre integrated."""
    total = np.zeros_like(x)
    overlap2 = np.exp(-alpha * R**2)
    for i, j, k in itertools.product(range(5), repeat=3):
        cx, cy, cz = c_nodes[i], c_nodes[j], c_nodes[k]
        first = (cx + x / 2, cy, cz + z / 2)
        second = (cx - x / 2, cy, cz - z / 2)
        ab = orbital(*first, R / 2) * orbital(*second, -R / 2)
        ba = orbital(*first, -R / 2) * orbital(*second, R / 2)
        if antisymmetric:
            value = (ab - ba)**2 / (2 * (1 - overlap2))
        else:
            value = (ab**2 + ba**2) / 2
        total += c_weights[i] * c_weights[j] * c_weights[k] * value
    return total


def numerical_norm_and_ratio(R, antisymmetric=True):
    """Norm of the pair density, and D relative to the point-dipole D."""
    q, wq = np.polynomial.legendre.leggauss(120)
    u, wu = np.polynomial.legendre.leggauss(64)
    r_max = R + 7 / np.sqrt(alpha)
    r, wr = r_max * (q + 1) / 2, wq * r_max / 2
    x = r[:, None] * np.sqrt(1 - u**2)
    z = r[:, None] * u
    P = pair_density(x, z, R, antisymmetric)
    norm = 2 * np.pi * np.sum(wr * r**2 * (P @ wu))
    average = 2 * np.pi * np.sum(wr / r * (P @ (wu * (1 - 3 * u**2))))
    return norm, average / (-2 / R**3)


def direct_factor(x):
    return erf(x) - 2 / np.sqrt(np.pi) * np.exp(-x**2) * (x + 2 * x**3 / 3)


# direct factor as the traceless second derivative of erf(k R)/R
Rs, ks = sp.symbols("R k", positive=True)
V = sp.erf(ks * Rs) / Rs
from_potential = Rs**3 / 3 * (sp.diff(V, Rs, 2) - sp.diff(V, Rs) / Rs)
xs = ks * Rs
closed = sp.erf(xs) - 2 / sp.sqrt(sp.pi) * sp.exp(-xs**2) * (xs + 2 * xs**3 / 3)
assert sp.simplify(sp.expand(from_potential - closed)) == 0

rows = []
for R in (0.3, 0.4, 0.5, 0.7, 1.0):
    x = np.sqrt(alpha) * R
    norm, ratio = numerical_norm_and_ratio(R)
    norm_direct, ratio_direct = numerical_norm_and_ratio(R, False)
    formula = direct_factor(x) / (1 - np.exp(-x**2))
    assert abs(norm - 1) < 1e-8 and abs(norm_direct - 1) < 1e-8
    assert abs(ratio_direct - direct_factor(x)) < 1e-8
    assert abs(ratio - formula) < 1e-8
    point = D_from_levels(R)[0]
    rows.append((R, x, np.exp(-x**2 / 2), point, ratio * point, ratio))
assert abs(rows[-1][-1] - 1) < 1e-6                  # point-dipole limit
assert rows[0][-1] < 0.9                             # and its failure

# pair density grows as the square of the distance near coalescence
step = 0.001
near = pair_density(np.zeros(2), np.array([step, 2 * step]), 0.5)
growth = near[1] / near[0]
assert abs(growth - 4) < 0.01

print(f"free-electron g factor (magnitude): {g:.6f}")
print(f"Bohr magneton: {muB:.6e} J/T")
print(f"vacuum permeability: {const.mu_0:.6e} N/A^2")
print(f"Planck constant: {h:.6e} J s")
print(f"C: {C_SI:.4e} J m^3")
print(f"C/h: {C:.3f} MHz nm^3")
print(f"point-dipole coefficient D r^3/h: {D_1nm:.3f} MHz nm^3")
print("Point spins 1 nm apart:")
print(f"  level m = +1 and -1: {level_pm:.3f} MHz")
print(f"  level m = 0: {level_0:.3f} MHz")
print(f"  D/h: {D_1nm:.3f} MHz")
print(f"  D/(g muB): {field_mT:.4f} mT")
for distance in (0.5, 1.5, 2.0, 3.0):
    print(f"point spins at {distance:.1f} nm: D/h = "
          f"{D_from_levels(distance)[0]:.3f} MHz")
print("Rhombic test average over three vectors:")
print("  principal values of D/h:",
      ", ".join(f"{v:.3f}" for v in principal), "MHz")
print("  triplet levels from raw operator:",
      ", ".join(f"{v:.3f}" for v in levels_rhombic), "MHz")
print(f"  largest matrix difference below 1e-9 MHz: {reduction_error < 1e-9}")
print(f"Gaussian model: density width {width:.2f} nm per axis, "
      f"alpha = {alpha:.1f} nm^-2")
print(f"pair density at 0.002 nm over that at 0.001 nm: {growth:.4f}")
print("R (nm), x, overlap, point D/h (MHz), model D/h (MHz), ratio")
for R, x, overlap, point, model, ratio in rows:
    print(f"  {R:.1f}, {x:.1f}, {overlap:.2e}, {point:.2f}, "
          f"{model:.2f}, {ratio:.6f}")
print("finished without a failed check")
```

Running it gives:

```
free-electron g factor (magnitude): 2.002319
Bohr magneton: 9.274010e-24 J/T
vacuum permeability: 1.256637e-06 N/A^2
Planck constant: 6.626070e-34 J s
C: 3.4483e-53 J m^3
C/h: 52.041 MHz nm^3
point-dipole coefficient D r^3/h: -78.062 MHz nm^3
Point spins 1 nm apart:
  level m = +1 and -1: -26.021 MHz
  level m = 0: 52.041 MHz
  D/h: -78.062 MHz
  D/(g muB): -2.7854 mT
point spins at 0.5 nm: D/h = -624.492 MHz
point spins at 1.5 nm: D/h = -23.129 MHz
point spins at 2.0 nm: D/h = -9.758 MHz
point spins at 3.0 nm: D/h = -2.891 MHz
Rhombic test average over three vectors:
  principal values of D/h: -40.535, 9.494, 31.041 MHz
  triplet levels from raw operator: -31.041, -9.494, 40.535 MHz
  largest matrix difference below 1e-9 MHz: True
Gaussian model: density width 0.10 nm per axis, alpha = 25.0 nm^-2
pair density at 0.002 nm over that at 0.001 nm: 4.0003
R (nm), x, overlap, point D/h (MHz), model D/h (MHz), ratio
  0.3, 1.5, 3.25e-01, -2891.17, -1680.91, 0.581395
  0.4, 2.0, 1.35e-01, -1219.71, -1048.35, 0.859507
  0.5, 2.5, 4.39e-02, -624.49, -607.84, 0.973336
  0.7, 3.5, 2.19e-03, -227.58, -227.55, 0.999831
  1.0, 5.0, 3.73e-06, -78.06, -78.06, 1.000000
finished without a failed check
```
